# The one-in-a-billion threshold margin of nominally identical transistors: verification in Python

```python
"""One-in-a-billion threshold margin for Gaussian threshold shifts.

Result under test: among N devices with shifts of standard deviation sigma,
the margin m with one expected exceedance obeys N*Q(m/sigma) = 1, where Q is
the upper tail of the unit normal law.  For N = 1e9, m is close to 6 sigma.
The program also sizes non-Gaussian dopant and gate-length effects, inversion
layer confinement, a common shift, an error of sigma, and warming.
Threshold shifts and margins are in mV, other potentials in V, lengths in m.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros
from scipy.stats import norm

N = 10**9
sigma = 25.0


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Margin from the asymptotic tail series, solved by iteration.
iterates = [6.0]
for _ in range(6):
    z = iterates[-1]
    series = 1 - 1 / z**2 + 3 / z**4
    iterates.append(np.sqrt(2 * np.log(N * series / (z * np.sqrt(2 * np.pi)))))
z_series = iterates[-1]
z_one = norm.isf(1 / N)
margin = sigma * z_one
assert abs(z_series - z_one) < 1e-4
tail_area = mp.quad(lambda v: mp.exp(-v**2 / (2 * sigma**2))
                    / (sigma * mp.sqrt(2 * mp.pi)),
                    [margin, margin + 20, margin + 60, margin + 250])
assert abs(float(tail_area) * N - 1) < 1e-7
for trial in (3.0, 6.0):
    leading = norm.pdf(trial) / trial
    assert leading * (1 - 1 / trial**2) < norm.sf(trial) < leading
    assert norm.sf(trial) < leading * (1 - 1 / trial**2 + 3 / trial**4)
z_two = norm.isf(0.5 / N)


# Distribution of the largest shift.
def mean_maximum(number):
    grid = np.linspace(0, 12, 120001)
    return np.trapezoid(-np.expm1(number * norm.logcdf(grid)), grid) \
        if hasattr(np, "trapezoid") else \
        np.trapz(-np.expm1(number * norm.logcdf(grid)), grid)


none_chance = np.exp(N * norm.logcdf(z_one))
assert abs(none_chance - np.exp(-1)) < 1e-6
hazard = norm.pdf(z_one) / norm.sf(z_one)
z_gumbel = z_one + np.euler_gamma / hazard
z_max = mean_maximum(N)
assert abs(z_gumbel - z_max) < 0.01
z_median = norm.isf(np.log(2) / N)
assert abs(np.exp(N * norm.logcdf(z_median)) - 0.5) < 1e-6
z_safe = norm.isf(-np.log(0.99) / N)
assert abs(np.exp(N * norm.logcdf(z_safe)) - 0.99) < 1e-6

# Sampling test on groups small enough to draw directly.
rng = np.random.default_rng(12)
group = 1000
samples = rng.standard_normal((4000, group))
counts = (samples > norm.isf(1 / group)).sum(axis=1)
assert abs(counts.mean() - 1) < 0.08
assert abs((counts == 0).mean() - np.exp(-1)) < 0.04
assert abs(samples.max(axis=1).mean() - mean_maximum(group)) < 0.03
del samples

# A common shift leaves the mean count but changes the chance of none.
common_sigma = 10.0
local_sigma = np.sqrt(sigma**2 - common_sigma**2)
common = np.linspace(-10 * common_sigma, 10 * common_sigma, 40001)
common_weight = norm.pdf(common, scale=common_sigma) * (common[1] - common[0])
scaled = (margin - common) / local_sigma
common_count = N * np.sum(common_weight * norm.sf(scaled))
common_none = np.sum(common_weight * np.exp(N * norm.logcdf(scaled)))
assert abs(common_count - 1) < 1e-5
sigma_error_count = N * norm.sf(z_one / 1.05)

# Rough planar silicon transistor.
q, kB = const.e, const.k
width = length = 70e-9
oxide = 2e-9
acceptors = 3e24
eps_si = 11.7 * const.epsilon_0
c_ox = 3.9 * const.epsilon_0 / oxide
T0, gap0, gap_slope, ni0 = 300.0, 1.12, -2.7e-4, 1e16


def fermi_potential(T):
    gap = gap0 + gap_slope * (T - T0)
    ni = ni0 * (T / T0)**1.5 * np.exp(-q * gap / (2 * kB * T)
                                      + q * gap0 / (2 * kB * T0))
    return kB * T / q * np.log(acceptors / ni)


def threshold(T):
    """Threshold in V for an n+ gate, without fixed oxide charge."""
    phi = fermi_potential(T)
    gap = gap0 + gap_slope * (T - T0)
    return -gap / 2 + phi + np.sqrt(4 * eps_si * q * acceptors * phi) / c_ox


phi_f = fermi_potential(T0)
depth = np.sqrt(4 * eps_si * phi_f / (q * acceptors))
dopants = acceptors * depth * width * length
step = 1e3 * q / (c_ox * width * length)
dopant_sigma = step * np.sqrt(dopants / 3)
v_dep = q * acceptors * depth / c_ox

# First-order dopant weight: band bending held fixed as sheet charge is added.
extra = 1e-5 * acceptors * depth
for fraction in (0.25, 0.7):
    def bending_error(edge):
        moment = acceptors * edge**2 / 2 + extra * fraction * depth
        return q * moment / eps_si / (2 * phi_f) - 1
    new_edge = brentq(bending_error, 0.9 * depth, 1.1 * depth, xtol=1e-20)
    response = (acceptors * (new_edge - depth) + extra) / extra
    assert abs(response - (1 - fraction)) < 1e-4

# Temperature slope: closed form against a finite difference.
phi_slope = gap_slope / 2 + (phi_f - gap0 / 2) / T0 - 1.5 * kB / q
vt_slope = phi_slope * (1 + v_dep / (2 * phi_f)) - gap_slope / 2
assert abs((threshold(301) - threshold(299)) / 2 - vt_slope) < 1e-6
warm_shift = 1e3 * (threshold(360) - threshold(300))

# Lowest level in the triangular inversion well.  The confinement factor below
# leaves out the extra depletion caused by the added band bending.  That would
# raise the dopant deviation to about 24 to 25 mV, with little or no room for
# other sources within the assumed sigma.
mass = 0.92 * const.m_e
field = q * acceptors * depth / eps_si


def airy_level(F):
    return -ai_zeros(1)[0][0] * (const.hbar**2 / (2 * mass))**(1 / 3) \
        * (q * F)**(2 / 3) / q


def grid_level(F):
    points = np.linspace(0, 12e-9, 2402)[1:-1]
    h = points[1] - points[0]
    kinetic = const.hbar**2 / (2 * mass * h**2) / q
    return eigh_tridiagonal(2 * kinetic + F * points,
                            -kinetic * np.ones(len(points) - 1),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


e_zero = airy_level(field)
assert abs(grid_level(field) / e_zero - 1) < 1e-3
exponent = np.log(grid_level(1.02 * field) / grid_level(0.98 * field)) \
    / np.log(1.02 / 0.98)
assert abs(exponent - 2 / 3) < 1e-3
confinement_factor = 1 + 2 / 3 * e_zero / v_dep

# Gate-length roll-off: shift = -V0*(exp(-dL/decay)-1).
decay, length_sigma = 20e-9, 2e-9
roll = 1e3 * np.exp(-length / decay)
s = length_sigma / decay
w = np.exp(s**2)
length_var = roll**2 * (w - 1) * w
length_third = -length_var**1.5 * (w + 2) * np.sqrt(w - 1)
length_fourth = length_var**2 * (w**4 + 2 * w**3 + 3 * w**2 - 6)


def first_crossing(x, p, h):
    survival = np.cumsum(p[::-1])[::-1] - p
    k = np.argmax(survival < 1 / N)
    logs = np.log(survival[k - 1:k + 1])
    part = (np.log(1 / N) - logs[0]) / (logs[1] - logs[0])
    return x[k - 1] + h / 2 + part * h


def full_margins(a):
    """Margins for linear dopant weights and an independent gate-length part.

    Second-order movement of the depletion edge is left out.  Without
    confinement it lowers the skewness to 0.0217 and gives margins near 153 mV
    upward and 147 mV downward.  The dependence of the dopant spread on gate
    length, also left out, lowers the skewness further.
    """
    rest_var = sigma**2 - dopants * a**2 / 3 - length_var
    assert rest_var > 0
    M, h = 2**15, a / 64
    x = (np.arange(M) - M // 2) * h
    edges = np.append(x - h / 2, x[-1] + h / 2)
    gauss = np.diff(norm.cdf(edges, scale=np.sqrt(rest_var)))
    ratio = np.maximum(1 - edges / roll, 1e-300)
    geometry = np.diff(norm.cdf(-np.log(ratio) / s))
    one = np.zeros(M)
    one[:65] = 1 / 64
    one[0] = one[64] = 1 / 128
    transform = np.exp(dopants * (np.fft.fft(one) - 1))
    for part in (gauss, geometry):
        transform *= np.fft.fft(np.fft.ifftshift(part))
    p = np.fft.ifft(transform).real
    p = np.roll(p, M // 2 - int(round(32 * dopants)))
    x = x - p @ x
    assert abs(np.sqrt(p @ x**2) - sigma) < 0.02
    upper = first_crossing(x, p, h)
    lower = first_crossing(-x[::-1], p[::-1], h)
    skew = (dopants * a**3 / 4 + length_third) / sigma**3
    kurt = (dopants * a**4 / 5 + length_fourth) / sigma**4
    # Omitted higher cumulant terms are of order 0.2 mV here.
    for found, sign in ((upper, 1), (lower, -1)):
        expansion = z_one + sign * skew * (z_one**2 - 1) / 6 \
            + kurt * (z_one**3 - 3 * z_one) / 24 \
            - skew**2 * (2 * z_one**3 - 5 * z_one) / 36
        assert abs(found - sigma * expansion) < 0.4
    return upper, lower, skew, np.sqrt(rest_var)


upper, lower, skew, rest_sigma = full_margins(step)
upper_q, lower_q, skew_q, rest_q = full_margins(step * confinement_factor)
assert upper > margin > lower

show("Number of devices", N, "", 10)
show("Standard deviation of threshold shift", sigma, "mV")
for i, value in enumerate(iterates[:4]):
    show(f"Series iterate {i} for z", value, "", 7)
show("One-sided z, numerical", z_one, "", 7)
show("One-sided margin", margin, "mV", 6)
show("Two-sided z", z_two, "", 6)
show("Two-sided margin", sigma * z_two, "mV")
show("Chance of no device above one-sided margin", none_chance, "", 4)
show("Margin for 99 percent chance of none", sigma * z_safe, "mV")
show("Tail decay rate h per unit z", hazard)
show("Median largest shift", sigma * z_median, "mV")
show("Mean largest shift, quadrature", sigma * z_max, "mV")
show("Mean largest shift, Gumbel estimate", sigma * z_gumbel, "mV")
show("Common shift standard deviation", common_sigma, "mV")
show("Local standard deviation with common shift", local_sigma, "mV", 4)
show("Expected count with common shift", common_count, "", 4)
show("Chance of none with common shift", common_none, "", 4)
show("Expected count if sigma is 5 percent larger", sigma_error_count, "", 3)
show("Gate width and length", length * 1e9, "nm")
show("Equivalent oxide thickness", oxide * 1e9, "nm")
show("Acceptor density", acceptors * 1e-6, "cm^-3")
show("Fermi potential at 300 K", phi_f, "V", 4)
show("Depletion width", depth * 1e9, "nm", 4)
show("Mean dopant number", dopants, "", 4)
show("Surface-dopant threshold step a", step, "mV", 4)
show("Dopant standard deviation", dopant_sigma, "mV", 4)
show("Gate-length standard deviation", length_sigma * 1e9, "nm")
show("Roll-off decay length", decay * 1e9, "nm")
show("Roll-off amplitude V0 at nominal length", roll, "mV", 4)
show("Length part of threshold deviation", np.sqrt(length_var), "mV", 3)
show("Remaining Gaussian deviation", rest_sigma, "mV", 4)
show("Skewness with linear dopant weights", skew, "", 3)
show("Upper margin with linear dopant weights", upper, "mV", 4)
show("Lower margin with linear dopant weights", lower, "mV", 4)
show("Depletion charge over oxide capacitance", v_dep, "V", 4)
show("Surface field", field * 1e-8, "MV/cm", 3)
show("Inversion mass over electron mass", mass / const.m_e, "", 3)
show("Lowest confined level", e_zero, "eV", 3)
show("Confinement factor on dopant shift, no extra depletion", confinement_factor, "", 3)
show("Dopant deviation with confinement, no extra depletion",
     dopant_sigma * confinement_factor, "mV", 3)
show("Remaining Gaussian deviation with confinement, no extra depletion", rest_q, "mV", 3)
show("Skewness with confinement, linear weights", skew_q, "", 3)
show("Upper margin with confinement, linear weights", upper_q, "mV", 4)
show("Lower margin with confinement, linear weights", lower_q, "mV", 4)
show("Threshold temperature slope at 300 K", 1e3 * vt_slope, "mV/K", 3)
show("Common threshold shift from 300 to 360 K", warm_shift, "mV", 3)
print("all tests passed")
```

Running it gives:

```
Number of devices: 1000000000
Standard deviation of threshold shift: 25 mV
Series iterate 0 for z: 6
Series iterate 1 for z: 5.997795
Series iterate 2 for z: 5.997854
Series iterate 3 for z: 5.997852
One-sided z, numerical: 5.997807
One-sided margin: 149.945 mV
Two-sided z: 6.10941
Two-sided margin: 152.74 mV
Chance of no device above one-sided margin: 0.3679
Margin for 99 percent chance of none: 167.63 mV
Tail decay rate h per unit z: 6.1563
Median largest shift: 151.43 mV
Mean largest shift, quadrature: 152.19 mV
Mean largest shift, Gumbel estimate: 152.29 mV
Common shift standard deviation: 10 mV
Local standard deviation with common shift: 22.91 mV
Expected count with common shift: 1
Chance of none with common shift: 0.8301
Expected count if sigma is 5 percent larger: 5.58
Gate width and length: 70 nm
Equivalent oxide thickness: 2 nm
Acceptor density: 3e+18 cm^-3
Fermi potential at 300 K: 0.5046 V
Depletion width: 20.86 nm
Mean dopant number: 306.6
Surface-dopant threshold step a: 1.894 mV
Dopant standard deviation: 19.15 mV
Gate-length standard deviation: 2 nm
Roll-off decay length: 20 nm
Roll-off amplitude V0 at nominal length: 30.2 mV
Length part of threshold deviation: 3.04 mV
Remaining Gaussian deviation: 15.79 mV
Skewness with linear dopant weights: 0.0328
Upper margin with linear dopant weights: 154.8 mV
Lower margin with linear dopant weights: 145.3 mV
Depletion charge over oxide capacitance: 0.5806 V
Surface field: 0.968 MV/cm
Inversion mass over electron mass: 0.92
Lowest confined level: 0.171 eV
Confinement factor on dopant shift, no extra depletion: 1.2
Dopant deviation with confinement, no extra depletion: 22.9 mV
Remaining Gaussian deviation with confinement, no extra depletion: 9.57 mV
Skewness with confinement, linear weights: 0.0564
Upper margin with confinement, linear weights: 158.1 mV
Lower margin with confinement, linear weights: 141.7 mV
Threshold temperature slope at 300 K: -0.572 mV/K
Common threshold shift from 300 to 360 K: -35.7 mV
all tests passed
```
